Why an equal-volume Coulomb sphere fails in elongated exchange supercells

Q: I'm about to compute exact exchange for LiF in a long cell: the conventional cubic cell repeated 1×1×8, sampled at Γ. I cut the Coulomb kernel at the radius of a sphere with the same volume as the supercell. Each electron has an exchange hole of one electron per supercell, so the sphere holds one hole, whatever the shape. And a longer cell gives a larger radius, which should make things safer still. Is there anything to check?

A: Yes, the step from "same volume" to "one hole". Start with the volume that enters your formula. A Bloch orbital obeys ψ_k(r+T) = exp(ik·T) ψ_k(r) for a translation T of the simulation cell. On a regular Γ-centred mesh, k·L is a multiple of 2π for every lattice vector L of the cell enlarged by the mesh. All orbitals therefore repeat with L. This enlarged cell is the Born-von Karman (BvK) cell, of volume V. With Γ alone it is your 1×1×8 cell.

The cut kernel is v_R(r) = 1/r for r < R and zero beyond, in atomic units. If a is the cubic edge, equal volume means

4πR³/3 = V = 8a³

R = (6/π)^(1/3) a = 1.241a.

With a = 4.00 Å, a rough value for LiF, R = 4.96 Å. The shortest BvK vector is only 4.00 Å long.

Q: So a neighbouring cell's origin is inside my sphere. But the hole belongs to the electron at the centre. Why should a periodic copy matter?

A: Because the calculation cannot tell the copy from the original. Take doubly occupied, real, compact orbitals w_i on one ion, and define

γ(r,r') = Σ_i w_i(r) w_i(r').

For closed shells the exchange energy of the isolated ion is

E_x = −∫∫ |γ(r,r')|² / |r−r'| dr dr'.

The usual factor ½ has been cancelled by the two equal spin contributions. In the BvK cell each orbital becomes a sum of copies. If copies on different L do not overlap, then for r on the home ion

|γ_B(r,r')|² = Σ_L |γ(r,r'−L)|²,

since all cross terms vanish. I also leave out exchange between different ions for now; we can size it later.

Collect pairs of points by their separation s:

P(s) = ∫ |γ(r,r+s)|² dr.

Substituting r' = r+s+L gives the energy that the cut kernel produces per ion:

E_x(R) = −Σ_L ∫ P(s) v_R(|s+L|) ds.

The term L = 0 is the exchange you want. The others are exchange with copies of the same hole, an artefact of periodicity.

Q: My volume argument still seems sound. There is one hole per BvK cell, and the sphere has the volume of one cell.

A: It is sound as an average over positions of the sphere. If its centre is displaced by x, the average number of lattice points inside is

(1/V) ∫_V dx Σ_L θ(R−|L+x|) = (4πR³/3)/V = 1,

where θ is one for a positive argument and zero otherwise. The sum over L has turned an integral over one cell into an integral over all space. But for a compact hole the sphere is not placed at random: its centre lies near a lattice point of the hole pattern.

For your cell the points at distance zero and the four at distance a are inside. The next ones, at √2a, are outside. A point-like hole would therefore be counted five times.

The same fact appears in reciprocal space. Let S(G) be the Fourier transform of P and B(G) that of the unit ball function:

B(G) = ∫₀ᴿ 4πr² sin(Gr)/(Gr) dr = 4π[sin(GR) − GR cos(GR)]/G³.

The function Σ_L g(x+L) is periodic, so it has a Fourier series with coefficients V⁻¹∫g(x)exp(−iG·x)dx. Applied to the enclosed hole and evaluated at x = 0, with N occupied spatial orbitals and S(0) = N, this gives

holes enclosed = 1 + (1/(VN)) Σ_{G≠0} S(G)B(G).

Equal volume fixes the leading 1. The shape of the cell sits in the remaining sum, which your argument dropped.

Q: A real ion isn't a point. What does one image contribute when it is partly inside the sphere?

A: For a closed-shell ion γ is unchanged when r and r' are rotated together, so P depends only on t = |s|. Write p(t) = 4πt²P(t). Its integral is N, because the orbitals are orthonormal.

Fix t and L ≠ 0, and let μ be the cosine of the angle between s and L. With u = |s+L|,

u² = L² + t² + 2Ltμ, hence u du = Lt dμ.

The average of the kernel over the shell of radius t is then

f = ½ ∫ dμ θ(R−u)/u = (1/(2Lt)) ∫ du,

where u runs from |L−t| to the smaller of L+t and R. If R lies below |L−t| there is no range at all. Thus

f(t;L,R) = max[0, min(L+t,R) − |L−t|]/(2Lt).

For t < L, three cases can be read off:

1. If L+t ≤ R, then f = 2t/(2Lt) = 1/L. The image is fully enclosed and acts as a point.
2. If R ≤ L−t, then f = 0. The image is excluded.
3. In between, part of the shell is cut away.

For the home ion the kernel is simply 1/t, provided t < R.

Q: Then R > L_min, with L_min the shortest BvK vector, is the danger signal, and anything below it is fine?

A: The first half is right for this compact-hole model. If R > L_min, then f > 0 for separations 0 < t < L_min, and P is nowhere negative, so some false exchange must appear. The second half is wrong. Suppose all separations in the hole are at most D. You need D ≤ R to keep the wanted part, and case 2 excludes every image if

R + D ≤ L_min.

These two conditions together are sufficient for zero error.

In a 1×1×n cell, R/a = (3n/4π)^(1/3), which exceeds one when n > 4π/3 = 4.19, so from n = 5 upwards. At n = 4 the radius is 0.985a, just below the lattice vector, yet the error in the LiF example is already −25.3 eV per F⁻.

Q: That is huge. How is it obtained, and what happens at n = 8?

A: The orbitals are the 2s and 2p orbitals of a free F⁻ ion, from Hartree-Fock in the aug-cc-pVTZ basis, frozen and placed on the lattice. There are eight valence electrons, so N = 4. The root-mean-square separation in p(t) is 0.89 Å, and 99% of its weight lies below 2.60 Å. "Error" means cut BvK exchange minus exchange of the isolated ion, with these same orbitals.

First the estimate for a compact hole. Each fully enclosed image adds −N/L = −N_e/(2L), where N_e = 2N counts electrons. Four images at a give, per electron,

ΔE_x/N_e = −½ × 4/a = −2/a.

At 4.00 Å, 1/a corresponds to 3.60 eV, so this is −7.20 eV per electron, or −57.6 eV for eight. The value 4/a = 14.40 eV for one image of the whole shell was also computed directly from two-electron integrals over two F⁻ ions 4.00 Å apart. It agrees with the shell formula to the printed 0.001 eV.

With the actual p(t) the numbers are

isolated ion: −123.33 eV
cut kernel, 1×1×8: −181.78 eV
error: −181.78 + 123.33 = −58.45 eV (−2.148 hartree) per F⁻.

A larger basis (aug-cc-pV5Z with one more diffuse s and p shell) lowers both totals by 0.04 eV and leaves the error at −58.45 eV.

The difference from −57.6 eV is the net of two effects visible in f. The four nearest images are trimmed for t > R−a = 0.96 Å. The four diagonal ones begin to enter for t > √2a−R = 0.69 Å. Here the second effect is slightly larger, and the sphere encloses 5.04 holes on average.

The energy can be summed in reciprocal space as well, where

v_R(G) = (4π/G) ∫₀ᴿ sin(Gr) dr = 4π[1−cos(GR)]/G²

v_R(0) = 4π ∫₀ᴿ r dr = 2πR²

E_x(R) = −V⁻¹ Σ_G v_R(G)S(G).

This sum also gives −181.78 eV.

Q: Could the culprit be the small number of cells, rather than their arrangement?

A: Rearrange the same eight cells as 2×2×2. V, R and the orbitals are unchanged, but L_min becomes 8.00 Å. Taking the 99% separation as a working value of D,

R + D = 4.96 + 2.60 = 7.56 Å < 8.00 Å.

The error falls from −58.45 eV to −0.01 eV per F⁻. A small part remains because p(t) has a tail beyond 2.60 Å.

For a cubic BvK cell of edge b the equal-volume radius is 0.620b, so the condition is D ≤ 0.380b. With this D it asks for b of at least about 6.9 Å. A single cubic cell at Γ, with b = 4.00 Å, misses it and has an error of −0.51 eV for non-overlapping ions. If the same orbitals are summed on the fcc F⁻ lattice and orthonormalised, that cell lies about 2.4 eV per F⁻ below the 2×2×2 cell. So a cubic shape isn't sufficient either; the hole must fit.

Q: I could lengthen my cell further. Surely the exchange converges eventually?

A: Not with this cutoff and a fixed cross-section. For large n the vertical images lie at na, beyond R, which grows only as n^(1/3). The enclosed images form a disc in a square lattice. Let M(r) be their number within distance r, without the origin. Counting one square of area a² per site gives

M(r) = πr²/a² + δ(r),

where δ comes from squares at the rim and is at most of order r/a. Integrating by parts,

Σ_{0<L<R} 1/L = M(R)/R + ∫ M(r)/r² dr = πR/a² + πR/a² + remainder.

The remainder grows at most like (1/a) ln(R/a), by the bound on δ. The leading error per electron is half the sum with a minus sign, −πR/a², and so grows as n^(1/3).

Direct counting of the sites shows the law: between n = 64 and n = 32768 the sum of 1/L rises by 0.993 times the predicted 2πΔR/a². For F⁻ the error is −177 eV at n = 64 and −383 eV at n = 512. Adding cells along the axis makes the result worse.

Q: My transverse sampling is only Γ. How do you know that you aren't blaming the cutoff for a k-point error?

A: By changing the radius alone. Take a separate model crystal with the potential

U = −U₀[cos(2πx/a) + cos(2πy/a) + cos(2πz/a)],

with a = 4.00 Å, U₀ = 2 hartree (54.4 eV) and one doubly occupied band, solved for its Bloch states. The exchange energies per electron are

8×8×8 mesh, equal-volume R: −11.333 eV
2×2×2 mesh, equal-volume R: −11.333 eV
1×1×8 mesh, equal-volume R: −18.759 eV
1×1×8 mesh, R = a/2: −11.327 eV.

The last two lines use the same orbitals and the same mesh. Shrinking the sphere removes the error to within 0.01 eV, so sampling is not its cause here. The shell formula, with a Gaussian p(t) whose width is taken from the Bloch states, predicts an image error of −7.429 eV; the difference between the third and first lines is −7.427 eV.

This band is very flat, 0.4 meV wide along one axis, which is why the comparison is clean. With dispersive bands, Γ sampling across the axis would bring an error of its own, and no choice of kernel would supply the missing k-points.

Q: Then is every 1×1×8 simulation cell unsafe?

A: No. Give yours an 8×8×1 mesh and the BvK cell is 8×8×8. Now R = 4.96a and L_min = 8a, which leaves a gap of 3.04a, about 12 Å, for the hole. Conversely, a single cubic cell with a 1×1×8 mesh has the same BvK cell as your supercell at Γ, and the same fault.

The lattice type changes the numbers. For a primitive fcc cell with shortest vector d, repeated eight times along one primitive vector, V = 8d³/√2 and R = 1.105d. Six image sites lie inside the sphere.

Q: Suppose I can't afford the transverse mesh. Which kernel should I use in the 1×1×8 cell?

A: Here are three alternatives for the same frozen F⁻ orbitals and the same BvK cell, with errors relative to the isolated ion:

sphere with R = a/2: +0.61 eV
Wigner-Seitz cutoff: −0.09 eV
probe-charge Ewald correction: −0.18 eV.

The sphere of radius a/2 = 2.00 Å is shorter than the 99% separation, so it discards part of the wanted exchange. Image tails refill some of the loss.

The Wigner-Seitz cutoff keeps 1/r for points nearer to the origin than to any other lattice point. Each separation s is then counted once, at its distance from the nearest L. This distance is never larger than |s|, so in this model the error is zero or negative. It vanishes if the hole fits inside the Wigner-Seitz cell.

The Ewald route uses the full periodic potential φ without its G = 0 term, and subtracts its constant part at the origin. Since

∇²φ = −4πΣ_L δ(s−L) + 4π/V,

the function φ − 1/s has Laplacian 4π/V near the origin. Let q(t) be its average over a shell of radius t < L_min. Then

(t²q')' = 4πt²/V, so q' = 4πt/(3V), and q = q(0) + 2πt²/(3V).

Subtracting q(0) leaves an excess in the positive exchange integral:

ΔJ = (2π/(3V)) ∫ p(t)t² dt.

For F⁻ the integral is 4 × (0.889 Å)² = 3.16 Å², and V = 8 × 64 = 512 Å³. Since 1/(4.00 Å) corresponds to 3.60 eV, 1/Å corresponds to 14.40 eV, and

ΔJ = 2π × 3.16/(3 × 512) × 14.40 eV = 0.186 eV.

Separations beyond a reduce this by 0.002 eV, because such a shell surrounds an image and feels 1/t from it instead of 1/L. The energy error is therefore −0.184 eV. The derivation uses an isotropic P. For an anisotropic hole in an elongated cell, the non-spherical part of φ can contribute too.

These three numbers hold for ions that do not overlap. If the same orbitals are summed on the fcc F⁻ lattice and orthonormalised, the 1×1×8 cell lies about 0.6 eV per F⁻ below the 2×2×2 result with the a/2 sphere, and about 1.1 eV below it with the Ewald route. Roughly 1 eV per F⁻ then comes from the missing transverse sampling, which is more than the spread among the kernels. Both still remove almost all of the −58 eV, but the list does not rank the kernels for the real crystal.

Q: My production run is a hybrid functional, not full Hartree-Fock. Does the quarter fraction rescue the levels?

A: It reduces the shift, but not enough. The exchange part of an occupied level is ε_i = −Σ_j (ij|ij), where (ij|ij) is the Coulomb integral of the pair density w_i w_j with itself. Summing over i gives E_x, so the mean is E_x/N = 2E_x/N_e. The image terms have the same quadratic form, and at fixed orbitals the mean occupied-level shift is

−58.45 eV/4 = −14.6 eV with full exchange
−14.6 eV/4 = −3.7 eV with one quarter.

The second figure is for a hybrid with unscreened exchange; a screened hybrid weakens the contribution of distant images. This isn't yet a band-gap error. The conduction states would need their own calculation, and self-consistency would change the orbitals.

Q: How much of this carries over to real LiF?

A: The edge of 4.0 Å is close to that of the real crystal, and compact, closed-shell F⁻ ions are a reasonable first picture of it. The assumption that the crystal breaks most plainly is that neighbouring ions don't overlap. Between F⁻ ions 2.83 Å apart the largest overlap between normalised combinations of their valence orbitals is 0.086. Exchange with the twelve neighbours, estimated with free-ion orbitals that have not been made orthogonal, is −1.8 eV per F⁻, about 3% of the image error. The pair value understates the overlap in the lattice, where the eigenvalues of the Bloch overlap matrix run from about 0.8 to 1.4. Even so, with orthonormalised Bloch sums of these orbitals the 1×1×8 cell lies about 59 eV per F⁻ below the 2×2×2 cell, against 58.4 eV without overlap. Contracting the ion by 10%, as a trial of compression by the crystal, changes the error only from −58.5 to −58.3 eV.

An all-electron calculation would add the four core electrons of each LiF unit. At −7.20 eV each, in the compact limit, they bring another −28.8 eV. These are properties of the frozen-ion model, not a self-consistent result for the solid, but none of the effects sized here comes near to cancelling the error.

Q: So what should I check before I start the run?

A: Multiply the cell by the mesh, find L_min of the result, and compare it with R + D, where D is the range of the hole in your material. If the sum is larger, lengthen all the short directions of the BvK cell together, by more k-points or a wider simulation cell, or change the kernel and test the result against a denser transverse mesh. Lengthening only one of two equally short directions leaves L_min as it was, while R grows. The D used here belongs to F⁻; a small-gap material can have a much longer-ranged density matrix, and a metal may offer no sharp D at all. The numerical output below lists the values for the other cell lengths.

Computed results

```
Cubic edge a, rough LiF input: 4.00 angstrom
Equal-volume radius, 1x1x8: 4.963 angstrom
Radius / shortest BvK vector, 1x1x8: 1.241
Radius / shortest BvK vector, 2x2x2: 0.620
Valence electrons per F-: 8
RMS pair separation: 0.889 angstrom
99% pair separation: 2.604 angstrom
Free F- valence exchange: -123.325 eV
Same from Gaussian integrals: -123.325 eV
One image at a, two-site integrals: 14.399 eV
One image at a, shell law: 14.399 eV
1x1x8 exchange, real-space sum: -181.777 eV per F-
1x1x8 exchange, reciprocal sum: -181.777 eV per F-
1x1x8 error: -58.452 eV per F-
1x1x8 error: -2.1481 hartree per F-
2x2x2 error, same volume and radius: -0.0101 eV per F-
Enclosed holes, 1x1x8, real space: 5.042
Enclosed holes, 1x1x8, reciprocal: 5.042
Enclosed holes, 2x2x2: 1.001
Compact-electron error, 1x1x8: -7.200 eV per electron
Mean occupied-level shift, full exchange: -14.613 eV
Mean occupied-level shift, 25% exchange: -3.653 eV
1x1x1: R/a = 0.620, error = -0.514 eV per F-
1x1x2: R/a = 0.782, error = -2.289 eV per F-
1x1x4: R/a = 0.985, error = -25.281 eV per F-
1x1x5: R/a = 1.061, error = -42.782 eV per F-
1x1x8: R/a = 1.241, error = -58.452 eV per F-
1x1x64: R/a = 2.481, error = -177.276 eV per F-
1x1x512: R/a = 4.963, error = -382.634 eV per F-
Large-n growth / predicted growth: 0.993
1x1x8 error, sphere R=a/2: 0.608 eV per F-
1x1x8 error, Wigner-Seitz cutoff: -0.089 eV per F-
1x1x8 error, probe-charge Ewald: -0.184 eV per F-
Ewald second-moment term: -0.186 eV per F-
Ewald penetration term: 0.002 eV per F-
Bloch model potential depth parameter: 54.423 eV
Bloch model 1D bandwidth: 0.431 meV
Bloch exchange, 8x8x8: -11.3326 eV per electron
Bloch exchange, 2x2x2: -11.3326 eV per electron
Bloch exchange, 1x1x8: -18.7592 eV per electron
Bloch exchange, 1x1x8 with R=a/2: -11.3266 eV per electron
Bloch image error predicted by shell law: -7.4286 eV per electron
Primitive fcc 1x1x8: R / shortest vector: 1.105
Primitive fcc 1x1x8: enclosed image sites: 6
Omitted F-F exchange, 12 neighbours: -1.756 eV per F-
Largest F-F orbital overlap: 0.0855
Omitted image error of 4 core electrons: -28.799 eV per LiF
1x1x8 error, ion contracted by 10%: -58.347 eV per F-
```
